\section*{Output admittance of an nMOS on p-epi/p$^+$: getting the body network back out}

\subsection*{Readings and question}

The transistor sits in an epitaxial p layer on a p$^+$ wafer. Source and wafer are grounded, the gate is held at a constant voltage, and a small signal $v_d e^{j\omega t}$ is applied to the drain. I count the drain current $i_d$ as positive into the device, so the output admittance is $y=i_d/v_d$. I write it as
\begin{equation}
y = g_{ds} + j\omega C_x + y_b ,
\end{equation}
where $g_{ds}$ is the output conductance at low frequency, $C_x$ collects the gate--drain and wiring capacitances from drain to ac ground, and $y_b$ is everything that passes through, or is controlled by, the body. With $g_{ds}$ and $C_x$ subtracted, the two quantities I work with are
\begin{equation}
G=\mathrm{Re}\,y_b ,\qquad C=\mathrm{Im}\,y_b/\omega .
\end{equation}

The readings below were made up for this exercise and rounded as data are.

\begin{center}
\begin{tabular}{cccc}
reading & $f$ (GHz) & $G$ (mS) & $C$ (fF)\\
\hline
1 & 2 & 0.225 & 79.3\\
2 & 12 & 1.305 & 43.5\\
3 & 5 & 0.790 & 60.5
\end{tabular}
\end{center}

Each $G$ has a standard deviation of 0.005 mS and each $C$ one of 0.3 fF. A slow change of the wafer voltage at the same operating point gives the body transconductance $g_{mb}=\partial I_D/\partial V_{BS}=1.80$ mS, with a standard deviation of 0.03 mS. All errors are taken as independent.

The question is what drain junction capacitance, what body resistance and what total body capacitance these numbers imply, and how well they fix them. I use readings 1 and 2 for the inference and keep reading 3 back.

\subsection*{The circuit}

I take one body node under the channel, with voltage $v_b$. The p$^+$ wafer is treated as an equipotential at ground, so the resistance $R_b$ from the node to ground belongs to the epitaxial layer. The junction capacitances $C_{jd}$ and $C_{js}$ go from the node to drain and source, and $C_{gb}$ goes to the gate. The channel responds without delay, and its body-controlled current $g_{mb}v_b$ flows from drain to source. No dc current flows in $R_b$, so the slow measurement of $g_{mb}$ puts the full wafer voltage on the body node.

Source and gate are at ac ground. Current balance at the body node reads
\begin{equation}
j\omega C_{jd}(v_d-v_b)=v_b\left[\frac{1}{R_b}+j\omega(C_{js}+C_{gb})\right].
\end{equation}
With $C_t=C_{jd}+C_{js}+C_{gb}$ this gives
\begin{equation}
\frac{v_b}{v_d}=\frac{j\omega R_bC_{jd}}{1+j\omega R_bC_t}.
\end{equation}
The drain supplies the junction current $j\omega C_{jd}(v_d-v_b)$ and the channel current $g_{mb}v_b$. Hence
\begin{equation}
y_b=j\omega C_{jd}+(g_{mb}-j\omega C_{jd})\,\frac{j\omega R_bC_{jd}}{1+j\omega R_bC_t}.
\end{equation}

Multiplying numerator and denominator of the fraction by $1-j\omega R_bC_t$ separates the real part:
\begin{equation}
G=\frac{\omega^2R_bC_{jd}\,(C_{jd}+g_{mb}R_bC_t)}{1+(\omega R_bC_t)^2}.
\end{equation}
For $\omega R_bC_t\ll1$ it rises as $\omega^2R_bC_{jd}(C_{jd}+g_{mb}R_bC_t)$. For $\omega\to\infty$ it saturates at
\begin{equation}
G_\infty=\frac{g_{mb}C_{jd}}{C_t}+\frac{C_{jd}^2}{R_bC_t^2}.
\end{equation}
The two terms have separate origins. At high frequency the capacitances divide the drain signal, $v_b/v_d\to C_{jd}/C_t$. This body voltage drives the channel, which gives the first term, and it dissipates power in $R_b$, which gives the second.

\subsection*{Four parameters, but three numbers in the spectrum}

My first plan was to fit $C_{jd}$, $R_b$, $C_t$ and $g_{mb}$ to the spectrum. That cannot work, and dividing $y_b$ by $j\omega$ shows why:
\begin{equation}
\frac{y_b}{j\omega}=C_\infty+\frac{C_0-C_\infty}{1+j\omega\tau},
\end{equation}
\begin{equation}
C_0=C_{jd}(1+g_{mb}R_b),\qquad C_\infty=C_{jd}\left(1-\frac{C_{jd}}{C_t}\right),\qquad \tau=R_bC_t .
\end{equation}
The whole frequency dependence is one relaxation with three constants. Readings at more frequencies sharpen these three and add no fourth.

To see what stays open, I set $x=C_{jd}/C_t$, which lies between 0 and 1. The definitions of $C_\infty$ and $\tau$ then give
\begin{equation}
C_{jd}=\frac{C_\infty}{1-x},\qquad C_t=\frac{C_\infty}{x(1-x)},\qquad R_b=\frac{\tau\,x(1-x)}{C_\infty}.
\end{equation}
From $C_0=C_{jd}+g_{mb}\tau x$ the transconductance that goes with a chosen $x$ is
\begin{equation}
g_{mb}=\frac{1}{\tau x}\left(C_0-\frac{C_\infty}{1-x}\right).
\end{equation}
Every $x$ with $0<x\le1-C_\infty/C_0$ gives $g_{mb}\ge0$ and the same $y_b(\omega)$. The separate value of $g_{mb}$ is what selects one member of this family.

One statement survives without it. Since $x(1-x)\le1/4$,
\begin{equation}
R_b\le\frac{\tau}{4C_\infty},\qquad C_t\ge4C_\infty .
\end{equation}

\subsection*{The three constants from two readings}

Real and imaginary parts of the relaxation form are
\begin{equation}
G=\frac{\omega^2\tau(C_0-C_\infty)}{1+\omega^2\tau^2},\qquad
C=C_\infty+\frac{C_0-C_\infty}{1+\omega^2\tau^2}.
\end{equation}
Eliminating the common factor in two ways gives
\begin{equation}
C=C_0-\tau G,\qquad C=C_\infty+\frac{G}{\omega^2\tau}.
\end{equation}
The first relation is a straight line in the $(G,C)$ plane with slope $-\tau$, and the frequency has dropped out of it. Two readings fix the line:
\begin{equation}
\tau=\frac{C_1-C_2}{G_2-G_1},\qquad C_0=C_1+\tau G_1 .
\end{equation}
I find $\tau=33.1$ ps and $C_0=86.8$ fF. The corner frequency $1/(2\pi\tau)$ is 4.80 GHz, between the two frequencies used.

For $C_\infty$ I apply the second relation to reading 2. There an error in $G$ enters with the factor $1/(\omega^2\tau)$, which at reading 1 would be 36 times as large. The result is
\begin{equation}
C_\infty=C_2-\frac{G_2}{\omega_2^2\tau}=36.6\ \mathrm{fF}.
\end{equation}
The two readings contain four numbers and I have used three combinations of them. The fourth remains as a check, which I make below together with reading 3.

The bounds can already be evaluated: $R_b\le227\ \Omega$ and $C_t\ge146$ fF, for these central values.

\subsection*{The body parameters}

Now $g_{mb}$ comes in. With $q=g_{mb}\tau=59.7$ fF, the relations $C_{jd}=C_0-qx$ and $C_{jd}(1-x)=C_\infty$ combine to
\begin{equation}
qx^2-(C_0+q)x+C_0-C_\infty=0 .
\end{equation}
The left side is $C_0-C_\infty>0$ at $x=0$ and $-C_\infty<0$ at $x=1$. Since $q>0$, the parabola opens upward, so one root lies between 0 and 1 and the other lies above 1. The physical root is
\begin{equation}
x=\frac{C_0+q-S}{2q},\qquad S=\sqrt{(C_0+q)^2-4q(C_0-C_\infty)} .
\end{equation}
This gives $x=0.412$ and then
\begin{equation}
C_{jd}=62.2\ \mathrm{fF},\qquad R_b=220\ \Omega,\qquad C_t=151\ \mathrm{fF}.
\end{equation}
The remainder $C_{js}+C_{gb}=C_t-C_{jd}$ is 88.8 fF.

I put these parameters back into $y_b$. Reading 2 is reproduced by construction. At the other two frequencies I get

\begin{center}
\begin{tabular}{ccccc}
$f$ (GHz) & $G$ read & $G$ computed & $C$ read & $C$ computed\\
 & (mS) & (mS) & (fF) & (fF)\\
\hline
2 & 0.225 & 0.224 & 79.3 & 79.3\\
5 & 0.790 & 0.788 & 60.5 & 60.6
\end{tabular}
\end{center}

All four differences are smaller than one standard deviation of the reading concerned. The spare equation and the reading I held back are therefore both compatible with a single body node. By the family found above, this agreement says nothing about whether $g_{mb}$ is right.

\subsection*{What if I had forgotten the body transconductance?}

Setting $g_{mb}=0$ in the inversion gives $C_{jd}=C_0$ and $x=1-C_\infty/C_0=0.578$. The fit to the spectrum is unchanged, but the junction capacitance comes out as 86.8 fF. That is too large by 24.6 fF, or 63 times the standard deviation derived below.

The resistance hardly notices: it becomes 221 $\Omega$ in place of 220 $\Omega$. The reason is the factor $x(1-x)$, which takes equal values at $x$ and $1-x$. The right and the wrong $x$ happen to lie on opposite sides of $1/2$ at nearly equal distances. A plausible $R_b$ is thus no evidence for the $C_{jd}$ that comes with it.

\subsection*{How the errors carry through}

I expand to first order. The errors of $\tau$, $C_0$ and $C_\infty$ are correlated because they share readings, so I follow each reading to the end before adding squares.

Let $D=G_2-G_1$ and $e_i=\delta C_i+\tau\,\delta G_i$, the error of reading $i$ as seen by the line. Differentiating $\tau D=C_1-C_2$ gives
\begin{equation}
\delta\tau=\frac{e_1-e_2}{D}.
\end{equation}
Then $\delta C_0=e_1+G_1\delta\tau$, or
\begin{equation}
\delta C_0=\frac{G_2e_1-G_1e_2}{D}.
\end{equation}
Both errors grow as $1/D$ when the two conductances approach each other. With $a=1/(\omega_2^2\tau)$,
\begin{equation}
\delta C_\infty=\delta C_2-a\,\delta G_2+\frac{aG_2}{\tau}\,\delta\tau .
\end{equation}

Next comes the root. I differentiate $(C_0-qx)(1-x)=C_\infty$ with $\delta q=g_{mb}\delta\tau+\tau\,\delta g_{mb}$. The coefficient of $\delta x$ is $-(C_0+q-2qx)=-S$, so
\begin{equation}
\delta x=\frac{(1-x)(\delta C_0-x\,\delta q)-\delta C_\infty}{S}.
\end{equation}
Inserting this in $\delta C_{jd}=\delta C_0-x\,\delta q-q\,\delta x$ and using $S=C_{jd}+q(1-x)$ gives
\begin{equation}
\delta C_{jd}=\frac{C_{jd}(\delta C_0-x\,\delta q)+q\,\delta C_\infty}{S}.
\end{equation}
For the other two parameters I take logarithms of the expressions in $x$:
\begin{equation}
\frac{\delta R_b}{R_b}=\frac{\delta\tau}{\tau}-\frac{\delta C_\infty}{C_\infty}+\frac{1-2x}{x(1-x)}\,\delta x,\qquad
\frac{\delta C_t}{C_t}=\frac{\delta\tau}{\tau}-\frac{\delta R_b}{R_b}.
\end{equation}

Raising one datum at a time by its standard deviation shifts the parameters as follows.

\begin{center}
\begin{tabular}{cccc}
datum raised & $\delta C_{jd}$ (fF) & $\delta R_b$ ($\Omega$) & $\delta C_t$ (fF)\\
\hline
$C_1$ & $0.136$ & $1.55$ & $0.20$\\
$G_1$ & $0.075$ & $0.85$ & $0.11$\\
$C_2$ & $0.240$ & $-3.55$ & $1.18$\\
$G_2$ & $0.015$ & $-0.49$ & $-0.36$\\
$g_{mb}$ & $-0.262$ & $-0.40$ & $0.27$\\
\hline
root of sum of squares & 0.388 & 4.02 & 1.28
\end{tabular}
\end{center}

The largest contribution to the error of $C_{jd}$ is that of $g_{mb}$. For $R_b$ the capacitance at the upper frequency supplies more than half of the variance, because its effects through $\tau$, $C_\infty$ and $x$ all have the same sign. The weak effect of $g_{mb}$ on $R_b$ follows from
\begin{equation}
\left.\frac{\delta R_b}{R_b}\right|_{g_{mb}}=-\frac{(1-2x)\,\tau\,\delta g_{mb}}{S},
\end{equation}
which vanishes at $x=1/2$.

For the difference $C_t-C_{jd}$ I subtract the two columns row by row before squaring. This gives a standard deviation of 1.1 fF.

\subsection*{An error that does not average out}

Suppose the subtracted $C_x$ was too small by $\delta$. Then every $C$ reading is too large by $\delta$, the slope of the line is unchanged, and $\delta C_0=\delta C_\infty=\delta$. The formulas above reduce to
\begin{equation}
\delta C_{jd}=\frac{C_{jd}+q}{C_{jd}+q(1-x)}\,\delta,\qquad
\frac{\delta R_b}{R_b}=-\left[\frac{1}{C_\infty}+\frac{1-2x}{(1-x)S}\right]\delta .
\end{equation}
The first factor exceeds 1, so the inversion amplifies the offset; here it is 1.25. For $\delta=1$ fF the resistance shifts by $-6.68\ \Omega$, more than its standard deviation from the independent errors. More frequencies would not reveal the offset, since adding a constant to $C_0$ and $C_\infty$ leaves the relaxation form intact.

\subsection*{Result}

With the stated independent errors and $C_x$ taken as correct,
\begin{align}
C_{jd}&=62.2\pm0.4\ \mathrm{fF},\\
R_b&=220\pm4\ \Omega,\\
C_t&=151.0\pm1.3\ \mathrm{fF}.
\end{align}
The inferred saturation value of the added conductance is $G_\infty=1.51$ mS. Of this, 0.741 mS comes from the channel current driven by the body voltage and 0.773 mS from dissipation in the epitaxial layer.